# Sorting lead modes with a small imaginary energy: verification in Python

```python
# RESULT UNDER TEST
# Lead modes psi_n = lam**n u solve (E + i eta - H0 - lam H1 - H1^+/lam) u = 0.
# For eta > 0 exactly N of the 2N Bloch factors lam lie inside the unit circle.
# Propagating mode, group velocity v:  ln|lam| = -eta a/(hbar v) + O(eta^3).
# Quadratic band edge, mass m:         ln|lam| = -+ a sqrt(m eta)/hbar.
# H0: cell Hamiltonian; H1: coupling of cell n to cell n+1; a: cell length;
# N: orbitals per cell; E: real energy; eta: small imaginary energy.
# Abstract test leads use a = hbar = 1 and energies in units of a hopping.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eig
from scipy.optimize import brentq, minimize_scalar


def quadratic_modes(C0, C1, C2, vectors=False):
    """Solve (C0 + lam C1 + lam^2 C2) u = 0 by linearization."""
    n = len(C0)
    scale = np.linalg.norm(C1, 2)
    one, zero = np.eye(n), np.zeros((n, n))
    A = np.block([[zero, one], [-C0 / scale, -C1 / scale]])
    B = np.block([[one, zero], [zero, C2 / scale]])
    if not vectors:
        return eig(A, B, right=False)
    lam, x = eig(A, B)
    u = x[:n]
    return lam, u / np.linalg.norm(u, axis=0)


def lead_modes(z, H0, H1, vectors=False):
    return quadratic_modes(-H1.conj().T, z * np.eye(len(H0)) - H0, -H1, vectors)


def bloch_h(k, H0, H1):
    hop = H1 * np.exp(1j * k)
    return H0 + hop + hop.conj().T


def bands(k, H0, H1):
    return np.linalg.eigvalsh(bloch_h(k, H0, H1))


def random_lead(rng, n):
    X = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    Y = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    return (X + X.conj().T) / 2, Y / 2


rng = np.random.default_rng(7)
N = 4

# --- Propagating modes of random leads: band slopes against Bloch factors ---
eta, E = 1e-6, 0.1
worst, n_prop, n_opposite = 0.0, 0, 0
grid = np.linspace(-np.pi, np.pi, 2001)
for _ in range(5):
    H0, H1 = random_lead(rng, N)
    table = np.array([bands(k, H0, H1) for k in grid]) - E
    lam1 = lead_modes(E + 1j * eta, H0, H1)
    lam2 = lead_modes(E + 2j * eta, H0, H1)
    assert np.sum(abs(lam1) < 1) == N
    found = 0
    for j in range(N):
        for i in np.where(table[:-1, j] * table[1:, j] < 0)[0]:
            k = brentq(lambda q: bands(q, H0, H1)[j] - E, grid[i], grid[i + 1],
                       xtol=1e-13)
            h = 1e-5
            slope = (bands(k + h, H0, H1)[j] - bands(k - h, H0, H1)[j]) / (2 * h)
            near = lam1[np.argmin(abs(lam1 - np.exp(1j * k)))]
            worst = max(worst, abs(np.log(abs(near)) * slope / eta + 1))
            n_opposite += k * slope < 0
            found += 1
    exponents = []
    for lam in lam1:
        partner = lam2[np.argmin(abs(lam2 - lam))]
        exponents.append(np.log2(np.log(abs(partner)) / np.log(abs(lam))))
    assert np.sum(abs(np.array(exponents) - 1) < 0.01) == found
    n_prop += found
assert n_prop > 0 and worst < 1e-4
assert n_opposite > 0      # the sign of k alone would missort these modes
print(f"random leads: propagating modes tested = {n_prop}")
print(f"random leads: modes with k and v of opposite sign = {n_opposite}")
print(f"random leads: worst relative error of first-order law = {worst:.1e}")

# --- Counting with singular coupling, and exact current balance at large eta ---
H0, H1 = random_lead(rng, N)
H1_singular = H1.copy()
H1_singular[:, 2:] = 0
count_singular = np.sum(abs(lead_modes(0.1 + 0.01j, H0, H1_singular)) < 1)
assert count_singular == N
print(f"rank-2 coupling, N = {N}: factors inside circle = {count_singular}")
big_eta = 0.3
lam, u = lead_modes(0.1 + 1j * big_eta, H0, H1, vectors=True)
balance_error = 0.0
for l, vec in zip(lam, u.T):
    current = -2 * np.imag(l * (vec.conj() @ H1 @ vec))
    assert (current > 0) == (abs(l) < 1)
    balance_error = max(balance_error,
                        abs(current * (abs(l)**-2 - 1) / (2 * big_eta) - 1))
assert balance_error < 1e-8
print(f"current balance at eta = {big_eta} hopping: error = {balance_error:.1e}")

# --- Lower and upper edges of a random lead; curvature by finite differences ---
edge_eta = 1e-8
for name, band, sign in (("lower", 0, 1), ("upper", N - 1, -1)):
    values = [sign * bands(k, H0, H1)[band] for k in grid]
    k0 = grid[int(np.argmin(values))]
    fit = minimize_scalar(lambda q: sign * bands(q, H0, H1)[band],
                          bounds=(k0 - 0.01, k0 + 0.01), method="bounded",
                          options={"xatol": 1e-10})
    h = 1e-3
    e_minus, e_zero, e_plus = [bands(fit.x + s, H0, H1)[band] for s in (-h, 0, h)]
    curvature = abs(e_plus - 2 * e_zero + e_minus) / h**2
    logs = np.log(abs(lead_modes(e_zero + 1j * edge_eta, H0, H1)))
    pair = logs[np.argsort(abs(logs))[:2]]
    assert pair[0] * pair[1] < 0
    ratio = np.mean(abs(pair)) / np.sqrt(edge_eta / curvature)
    assert abs(ratio - 1) < 2e-3
    print(f"random lead, {name} edge: computed/root-eta law = {ratio:.6f}")
    if sign == 1:
        lower_edge = e_zero

# --- Matrix errors of summed norm below eta cannot spoil the sorting count ---
eta = 1e-3
for _ in range(200):
    errors = []
    for share in rng.dirichlet(np.ones(3)):
        D = rng.normal(size=(N, N)) + 1j * rng.normal(size=(N, N))
        errors.append(0.95 * eta * share * D / np.linalg.norm(D, 2))
    lam = quadratic_modes(-H1.conj().T + errors[0],
                          (lower_edge + 1j * eta) * np.eye(N) - H0 + errors[1],
                          -H1 + errors[2])
    assert np.sum(abs(lam) < 1) == N
# Chain with hopping -1 at band centre, error c*eta in the coefficient of lam^2
counts = [int(np.sum(abs(np.roots([1 + c * eta, 1j * eta, 1])) < 1))
          for c in (0.9, 1.5)]
assert counts == [1, 2]
print(f"chain, error 0.9 eta and 1.5 eta: factors inside = {counts}")

# --- Error of the logarithmic first-order law is cubic in eta ---
k_chain = np.arccos(0.75)            # chain energy -2 cos k = -1.5
cubic = []
for x in (0.02, 0.01):
    inside = min(np.roots([1, -1.5 + 1j * x, 1]), key=abs)
    cubic.append(np.log(abs(inside)) + x / (2 * np.sin(k_chain)))
cubic_ratio = cubic[0] / cubic[1]
assert abs(cubic_ratio - 8) < 0.1
print(f"chain: error ratio when eta is halved = {cubic_ratio:.3f}")

# --- Two modes at the same k and E: velocity matrix must be diagonalized ---
sx, sz = np.array([[0, 1], [1, 0]]), np.diag([1, -1])
D0 = sz.astype(complex)
D1 = (0.4 * np.eye(2) + sx) / 2j - sz / 2
V = 1j * D1 - 1j * D1.conj().T       # dH/dk at the crossing k = 0, E = 0
velocities = np.linalg.eigvalsh(V)
assert np.allclose(bloch_h(0, D0, D1), 0)
eta = 1e-6
logs = np.log(abs(lead_modes(1j * eta, D0, D1)))
pair = np.sort(logs[np.argsort(abs(logs))[:2]])
assert np.allclose(pair, np.sort(-eta / velocities), rtol=1e-4, atol=0)
print("crossing: velocity eigenvalues (hopping*a/hbar) =", np.round(velocities, 4))
print("crossing: diagonal elements (hopping*a/hbar) =", np.round(np.diag(V).real, 4))
print("crossing: computed ln|lam|/eta (1/hopping) =", np.round(pair / eta, 4))

# --- Quartic edge: hoppings -1 and +1/4, so E = E_edge + q^4/4 ---
quartic = []
for x in (1e-8, 1e-7):
    z = -2 + 0.5 + 1j * x
    roots = np.roots([-0.25, 1, z, 1, -0.25])
    quartic.append(np.min(abs(np.log(abs(roots)))))
assert abs(quartic[0] / (np.sin(np.pi / 8) * (4e-8)**0.25) - 1) < 2e-3
quartic_power = np.log10(quartic[1] / quartic[0])
assert abs(quartic_power - 0.25) < 2e-3
print(f"quartic edge: fitted power of eta = {quartic_power:.4f}")

# --- Worked example: hole channel in a strained Ge well (meV, nm) ---
mass_ratio, width, energy, eta = 0.08, 50.0, 9.0, 1e-3
meV = 1e-3 * sc.e
mass = mass_ratio * sc.m_e
hb2m = sc.hbar**2 / mass / meV * 1e18          # hbar^2/m in meV nm^2


def channel(a):
    n = round(width / a) - 1
    t = hb2m / (2 * a**2)
    H0 = 4 * t * np.eye(n) - t * (np.eye(n, k=1) + np.eye(n, k=-1))
    return H0, -t * np.eye(n)


def decay_rates(E, eta, a, lead):
    """Decay rates (1/nm) of the inside modes, slowest decay first."""
    lam = lead_modes(E + 1j * eta, *lead)
    inside = lam[abs(lam) < 1]
    assert len(inside) == len(lead[0])
    return np.sort(-np.log(abs(inside))) / a


a = 1.0
lead = channel(a)
edges = bands(0, *lead)[:3]
print(f"Ge: mass = {mass_ratio} m0, width = {width} nm, mesh a = {a} nm")
print(f"Ge: hole energy = {energy} meV, eta = {eta*1e3:.1f} ueV")
print(f"Ge: hopping = {-lead[1][0, 0]:.2f} meV, orbitals per cell = {len(lead[0])}")
sheet = mass * energy * meV / (np.pi * sc.hbar**2) * 1e-4
print(f"Ge: matching 2D hole density = {sheet:.2e} cm^-2")
print("Ge: subband edges 1,2,3 (meV) =", np.round(edges, 4))
rates = decay_rates(energy, eta, a, lead)
hv = []
for j in range(2):
    ka = brentq(lambda q: bands(q, *lead)[j] - energy, 0, np.pi, xtol=1e-14)
    vec = np.linalg.eigh(bloch_h(ka, *lead))[1][:, j]
    dH = 1j * lead[1] * np.exp(1j * ka)
    hv.append(a * np.real(vec.conj() @ (dH + dH.conj().T) @ vec))
    assert abs(rates[j] * hv[j] / eta - 1) < 1e-4
    speed = hv[j] * meV * 1e-9 / sc.hbar
    print(f"Ge mode {j+1}: k = {ka/a:.5f} 1/nm, v = {speed:.4e} m/s")
    print(f"Ge mode {j+1}: 1-|lam| = {-np.expm1(-rates[j]*a):.4e}, "
          f"eta a/(hbar v) = {eta*a/hv[j]:.4e}")
edge_rates = decay_rates(edges[1], eta, a, lead)
edge_law = np.sqrt(eta / hb2m)
assert abs(edge_rates[1] / edge_law - 1) < 1e-4
print(f"Ge edge 2: 1-|lam| = {-np.expm1(-edge_rates[1]*a):.4e}, "
      f"a sqrt(m eta)/hbar = {edge_law*a:.4e}")
print(f"Ge mode 2: edge ln|lam| / in-band ln|lam| = {edge_rates[1]/rates[1]:.2f}")

for name, E, expected in (("9 meV", energy, (1, 1, 0)),
                          ("edge 2", edges[1], (1, 0.5, 0))):
    r1, r2 = decay_rates(E, eta, a, lead), decay_rates(E, 2 * eta, a, lead)
    power = np.log2(r2[:3] / r1[:3])
    assert np.allclose(power, expected, atol=1e-3)
    print(f"Ge {name}: powers of eta, modes 1,2,3 =", np.round(power, 4) + 0.0)

for x in (1e-5, 1e-3, 1e-1):
    r_in = decay_rates(energy, x, a, lead)[1] * 1e3
    r_ed = decay_rates(edges[1], x, a, lead)[1] * 1e3
    print(f"Ge mode 2, eta = {x*1e3:g} ueV: decay in band {r_in:.4e}, "
          f"at edge {r_ed:.4e} 1/um")

for ratio in (-10, -1, 0.1, 1, 3.5, 10):
    eps = ratio * eta
    got = decay_rates(edges[1] + eps, eta, a, lead)[1]
    law = np.sqrt((np.hypot(eps, eta) - eps) / hb2m)
    assert abs(got / law - 1) < 1e-4
    line = f"Ge (E-edge)/eta = {ratio}: decay = {got*1e3:.4f} 1/um"
    if ratio > 0:
        first_order = eta / np.sqrt(2 * eps * hb2m)
        line += f", over first order = {got/first_order:.5f}"
        if ratio == 10:
            assert abs((1 - got / first_order) * 8 * ratio**2 - 1) < 0.05
    print(line)

# Mesh convergence of the two main decay rates
fine_a = 0.5
fine = channel(fine_a)
fine_edge = bands(0, *fine)[1]
fine_in = decay_rates(energy, eta, fine_a, fine)[1]
fine_ed = decay_rates(fine_edge, eta, fine_a, fine)[1]
shift_in, shift_ed = fine_in / rates[1] - 1, fine_ed / edge_rates[1] - 1
assert abs(shift_in) < 0.01 and abs(shift_ed) < 1e-3
print(f"mesh 1 to 0.5 nm: edge 2 moves {fine_edge-edges[1]:.4f} meV")
print(f"mesh 1 to 0.5 nm: decay shifts in band {100*shift_in:.3f} %, "
      f"at edge {100*shift_ed:.4f} %")

# Sizes of neglected effects, from rough inputs
temperature, mobility, splitting = 1.0, 1e5, 100.0     # K, cm^2/Vs, meV
thermal = 2 * np.log(3 + 2 * np.sqrt(2)) * sc.k * temperature / meV
tau = mass * mobility * 1e-4 / sc.e
broadening = sc.hbar / (2 * tau) / meV
free_path = hv[1] * meV * 1e-9 / sc.hbar * tau * 1e6
print(f"distance of 9 meV from edge 2 = {energy-edges[1]:.3f} meV")
print(f"thermal width (FWHM of -df/dE) at {temperature} K = {thermal:.3f} meV")
print(f"rough mobility {mobility:.0e} cm2/Vs: tau = {tau*1e12:.2f} ps, "
      f"hbar/(2 tau) = {broadening:.4f} meV")
print(f"mode 2: v tau = {free_path:.3f} um; hbar/(2 tau eta) = {broadening/eta:.1f}")
# Two-band estimate: E(1 + E/splitting) = hbar^2 K^2/(2m), K the total wavevector.
# Order of magnitude only: with the heavy-light splitting as the energy scale,
# this form probably overstates the nonparabolicity of a real Ge well.
k_np = np.sqrt(2 * (energy * (1 + energy / splitting) - edges[1]) / hb2m)
hv_np = hb2m * k_np / (1 + 2 * energy / splitting)
edge_np = brentq(lambda x: x * (1 + x / splitting) - edges[1], 0, edges[1])
change_edge = np.sqrt(1 + 2 * edge_np / splitting) - 1
print(f"nonparabolicity, rough splitting {splitting:.0f} meV: edge 2 moves "
      f"{edge_np-edges[1]:.3f} meV")
print(f"nonparabolicity: decay changes in band {100*(hv[1]/hv_np-1):.1f} %, "
      f"at edge {100*change_edge:.1f} %")
rounding = np.finfo(float).eps * np.linalg.norm(bloch_h(np.pi, *lead), 2)
assert rounding < 1e-6 * eta
print(f"rounding scale eps*||H|| = {rounding:.1e} meV")
print("finished without a failed check")
```

Output:

```
random leads: propagating modes tested = 8
random leads: modes with k and v of opposite sign = 3
random leads: worst relative error of first-order law = 3.1e-09
rank-2 coupling, N = 4: factors inside circle = 4
current balance at eta = 0.3 hopping: error = 7.7e-14
random lead, lower edge: computed/root-eta law = 1.000000
random lead, upper edge: computed/root-eta law = 1.000000
chain, error 0.9 eta and 1.5 eta: factors inside = [1, 2]
chain: error ratio when eta is halved = 7.996
crossing: velocity eigenvalues (hopping*a/hbar) = [-0.6  1.4]
crossing: diagonal elements (hopping*a/hbar) = [0.4 0.4]
crossing: computed ln|lam|/eta (1/hopping) = [-0.7143  1.6667]
quartic edge: fitted power of eta = 0.2500
Ge: mass = 0.08 m0, width = 50.0 nm, mesh a = 1.0 nm
Ge: hole energy = 9.0 meV, eta = 1.0 ueV
Ge: hopping = 476.25 meV, orbitals per cell = 49
Ge: matching 2D hole density = 3.01e+11 cm^-2
Ge: subband edges 1,2,3 (meV) = [ 1.8795  7.5107 16.8713]
Ge mode 1: k = 0.12235 1/nm, v = 1.7661e+05 m/s
Ge mode 1: 1-|lam| = 8.6022e-06, eta a/(hbar v) = 8.6023e-06
Ge mode 2: k = 0.05593 1/nm, v = 8.0891e+04 m/s
Ge mode 2: 1-|lam| = 1.8781e-05, eta a/(hbar v) = 1.8782e-05
Ge edge 2: 1-|lam| = 1.0241e-03, a sqrt(m eta)/hbar = 1.0246e-03
Ge mode 2: edge ln|lam| / in-band ln|lam| = 54.56
Ge 9 meV: powers of eta, modes 1,2,3 = [1. 1. 0.]
Ge edge 2: powers of eta, modes 1,2,3 = [1.  0.5 0. ]
Ge mode 2, eta = 0.01 ueV: decay in band 1.8782e-04, at edge 1.0246e-01 1/um
Ge mode 2, eta = 1 ueV: decay in band 1.8782e-02, at edge 1.0246e+00 1/um
Ge mode 2, eta = 100 ueV: decay in band 1.8771e+00, at edge 1.0246e+01 1/um
Ge (E-edge)/eta = -10: decay = 4.5880 1/um
Ge (E-edge)/eta = -1: decay = 1.5920 1/um
Ge (E-edge)/eta = 0.1: decay = 0.9747 1/um, over first order = 0.42544
Ge (E-edge)/eta = 1: decay = 0.6594 1/um, over first order = 0.91018
Ge (E-edge)/eta = 3.5: decay = 0.3835 1/um, over first order = 0.99014
Ge (E-edge)/eta = 10: decay = 0.2288 1/um, over first order = 0.99876
mesh 1 to 0.5 nm: edge 2 moves 0.0074 meV
mesh 1 to 0.5 nm: decay shifts in band 0.221 %, at edge -0.0000 %
distance of 9 meV from edge 2 = 1.489 meV
thermal width (FWHM of -df/dE) at 1.0 K = 0.304 meV
rough mobility 1e+05 cm2/Vs: tau = 4.55 ps, hbar/(2 tau) = 0.0724 meV
mode 2: v tau = 0.368 um; hbar/(2 tau eta) = 72.4
nonparabolicity, rough splitting 100 meV: edge 2 moves -0.493 meV
nonparabolicity: decay changes in band -5.1 %, at edge 6.8 %
rounding scale eps*||H|| = 8.5e-13 meV
finished without a failed check
```
